# Half-electron promotion between defect orbitals: the gap and its error

## 1. A case that can be seen through

Let a fraction $\lambda$ of an electron be moved from a filled defect orbital $i$ to an empty defect orbital $a$, and suppose that the energy is a cubic polynomial in $\lambda$:

$$E(\lambda)=E_0+A\lambda+\tfrac12U\lambda^2+\tfrac16W\lambda^3 .$$

Moving the whole electron costs

$$E(1)-E(0)=A+\tfrac12U+\tfrac16W .$$

The slope is $E'(\lambda)=A+U\lambda+\tfrac12W\lambda^2$, and halfway it is

$$E'(\tfrac12)=A+\tfrac12U+\tfrac18W .$$

The quadratic coefficient $U$ enters both results equally. What remains is

$$E(1)-E(0)-E'(\tfrac12)=\left(\tfrac16-\tfrac18\right)W=\tfrac1{24}W .$$

The midpoint slope therefore equals the energy difference when $W=0$, and otherwise misses it by one twenty-fourth of the third derivative.

Two things are needed to use this. The slope must be a Kohn-Sham gap, which section 2 shows. The real $E(\lambda)$ is not cubic, so it must also be settled which third derivative counts. Section 3 shows that it is a weighted average over the whole promotion. The value at $\lambda=\frac12$ is a safe substitute for this average if the third derivative varies slowly, but in the example of section 6 it varies strongly.

## 2. The slope is the orbital gap

The nuclei and the external potential are fixed, so the excitation is vertical. The electron keeps its spin. The occupations are $n_i=1-\lambda$ and $n_a=\lambda$, and all others are constant. Atomic units are used in the algebra.

Define the one-particle density matrix of each spin, $\gamma_\sigma=\sum_k n_k|\phi_k\rangle\langle\phi_k|$, with orthonormal orbitals. The energy is a functional $E[\gamma_\uparrow,\gamma_\downarrow]$, and its derivative with respect to $\gamma_\sigma$ is the Kohn-Sham operator $f_\sigma$. For a hybrid functional $f_\sigma$ contains non-local exchange, and nothing below changes. At self-consistency $f_\sigma\phi_k=\varepsilon_k\phi_k$.

For a small change of occupations the orbitals change too, so

$$dE=\sum_k\varepsilon_k\,dn_k+\sum_k n_k\left(\langle d\phi_k|f_\sigma|\phi_k\rangle+\langle\phi_k|f_\sigma|d\phi_k\rangle\right).$$

In the second sum, $f_\sigma$ acting on $\phi_k$ gives $\varepsilon_k\phi_k$. The sum becomes $\sum_k n_k\varepsilon_k\,d\langle\phi_k|\phi_k\rangle$, which is zero because the norm stays at one. Hence $\partial E/\partial n_k=\varepsilon_k$, which is Janak's theorem. With $dn_a=d\lambda$ and $dn_i=-d\lambda$,

$$E'(\lambda)=\varepsilon_a(\lambda)-\varepsilon_i(\lambda)\equiv g(\lambda),\qquad E(1)-E(0)=\int_0^1g(\lambda)\,d\lambda .$$

The left side of the second relation is the delta-SCF energy: the difference between two self-consistent total energies with integer occupations. The ordinary ground-state gap $g(0)$ is one end of the interval over which the gap is averaged.

The proof uses stationarity, not minimality, so it covers an excited configuration. It does require one continuous branch of solutions. If the calculation jumps to another branch part of the way along, the integral no longer connects the two energies. A symmetry may break along the path, as long as the energy and the occupied orbitals change continuously.

## 3. The error of the midpoint gap

**A partial promotion.** Let the occupation of $a$ run from $\frac12-\frac s2$ to $\frac12+\frac s2$. Expand both end energies about $\frac12$. Even powers cancel in the difference and odd powers double:

$$E(\tfrac12+\tfrac s2)-E(\tfrac12-\tfrac s2)=2\left[\frac s2E'+\frac1{3!}\left(\frac s2\right)^3E'''+\frac1{5!}\left(\frac s2\right)^5E^{(5)}+\dots\right]$$

$$=s\,g(\tfrac12)+\frac{s^3}{24}E'''+\frac{s^5}{1920}E^{(5)}+\dots$$

with all derivatives taken at $\frac12$. For small $s$ the third derivative sets the leading error, provided it is not zero. The ratio of the next term to this one is $s^2E^{(5)}/(80E''')$. At $s=1$ the ratio is small only if $E^{(5)}$ is much smaller in size than $80E'''$.

**The whole electron.** An expression without a truncated series follows from integration by parts. On the upper half,

$$\int_{1/2}^1\frac{(1-\lambda)^2}2E'''\,d\lambda=-\frac18E''(\tfrac12)+\int_{1/2}^1(1-\lambda)E''\,d\lambda$$

$$=-\frac18E''(\tfrac12)-\frac12E'(\tfrac12)+E(1)-E(\tfrac12).$$

On the lower half,

$$\int_0^{1/2}\frac{\lambda^2}2E'''\,d\lambda=\frac18E''(\tfrac12)-\int_0^{1/2}\lambda E''\,d\lambda$$

$$=\frac18E''(\tfrac12)-\frac12E'(\tfrac12)+E(\tfrac12)-E(0).$$

Adding the two removes $E''(\frac12)$ and $E(\frac12)$:

$$\boxed{E(1)-E(0)=g(\tfrac12)+\int_0^1K(\lambda)E'''(\lambda)\,d\lambda,\quad K=\tfrac12\min(\lambda,1-\lambda)^2}$$

The boundary terms vanish if $\lambda^2E''$ and $\lambda E'$ go to zero at $\lambda=0$, and likewise with $1-\lambda$ at the other end. The kernel has weight $\int_0^1K\,d\lambda=2\cdot\frac1{48}=\frac1{24}$. The midpoint error is thus $\frac1{24}$ of the $K$-weighted average of $E'''$. The integration by parts also needs $E''$ to be continuous inside the interval. If a symmetry breaks at some $\lambda_c$, $E''$ may jump there by $\Delta E''$, and the term $K(\lambda_c)\,\Delta E''$ must be added to the integral. If $E''$ is continuous and $|E'''|\le M$ everywhere, the error is at most $M/24$ in magnitude.

## 4. Where the third derivative comes from

**Frozen orbitals.** Hold the orbitals fixed. Then $\gamma$ is linear in $\lambda$. The kinetic and external energies are linear in $\gamma$, while the Hartree and exact-exchange energies are quadratic. Frozen Hartree-Fock therefore has $E'''=0$ and no midpoint error.

A local functional is not quadratic. With energy density $e_{xc}(\rho_\uparrow,\rho_\downarrow)$ and the promotion in the up channel, $\rho_\uparrow$ changes at the constant rate $\Delta\rho=|\phi_a|^2-|\phi_i|^2$. Three derivatives give

$$E'''_{\rm frozen}=\int\frac{\partial^3e_{xc}}{\partial\rho_\uparrow^3}\,(\Delta\rho)^3\,d^3r .$$

The cube carries a sign. For exchange alone the third derivative of the energy density is positive everywhere, so regions that gain density and regions that lose it contribute oppositely. With correlation included, this need not hold at every point.

**Relaxation.** Let $\Delta\gamma=|\phi_a\rangle\langle\phi_a|-|\phi_i\rangle\langle\phi_i|$. First-order perturbation theory gives $d\varepsilon_k/d\lambda=\langle\phi_k|df_\uparrow/d\lambda|\phi_k\rangle$, so

$$E''=\mathrm{Tr}\left[\Delta\gamma\,\frac{df_\uparrow}{d\lambda}\right],\qquad E'''=\mathrm{Tr}\left[\Delta\gamma\,\frac{d^2f_\uparrow}{d\lambda^2}\right]+\mathrm{Tr}\left[\frac{d\Delta\gamma}{d\lambda}\frac{df_\uparrow}{d\lambda}\right].$$

The last term exists because the orbitals change shape. Relaxation also enters through the derivatives of $f_\uparrow$. Relaxed Hartree-Fock therefore has a third derivative, although frozen Hartree-Fock has none.

## 5. A second limit: orbitals that hardly overlap

Suppose that $\phi_i$ and $\phi_a$ occupy separate regions and are frozen. Local exchange in one spin channel scales as $-\rho^{4/3}$, so, with correlation left out, the non-quadratic part of the energy is

$$E_x(\lambda)=-C_a\lambda^{4/3}-C_i(1-\lambda)^{4/3},\qquad C_a,C_i>0 .$$

Since $\frac43\cdot\frac13\cdot(-\frac23)=-\frac8{27}$, and each derivative of $(1-\lambda)$ brings a further minus sign,

$$E_x'''=\frac8{27}\left[C_a\lambda^{-5/3}-C_i(1-\lambda)^{-5/3}\right].$$

The third derivative is large and positive near $\lambda=0$, large and negative near $\lambda=1$, and passes through zero between them. The midpoint error is

$$E_x(1)-E_x(0)-E_x'(\tfrac12)=\left(\tfrac43\,2^{-1/3}-1\right)(C_a-C_i)\approx0.058\,(C_a-C_i),$$

while $E_x'''(\frac12)/24=\frac1{81}2^{5/3}(C_a-C_i)\approx0.039\,(C_a-C_i)$. The single-point estimate has the right sign and about two thirds of the size.

With partial overlap the fraction varies from place to place. Write the up density as $\bar\rho(1+xt)$, where $\bar\rho$ is its value at half promotion, $t=2\lambda-1$ and $x=\Delta\rho/(2\bar\rho)$. For small $|x|$ the cubic term in $t$ gives nearly the whole local error; for $|x|=1$ it gives two thirds. Contributions with $x>0$ and $x<0$ have opposite signs. When they nearly cancel, the estimate and the true error cancel differently, and even their signs may disagree.

The singular ends do not spoil the kernel formula, since $K\lambda^{-5/3}\propto\lambda^{1/3}$ is integrable. A milder singularity arises where $\phi_a$ has a nodal plane, $z=0$, on which $\phi_i$ does not vanish. With $u=1-\lambda$, the density near the plane is $au+bz^2$. The substitution $z=y\sqrt{au/b}$ takes a factor $u^{4/3}$ from the exchange energy density and $u^{1/2}$ from $dz$. The singular part of the energy is therefore proportional to $u^{11/6}$, and $E''$ diverges as $u^{-1/6}$. Numerical evaluation of such a curvature integral with fixed density shapes gives the exponent $-0.1667$. Here too $u^2E''\to0$, as section 3 requires.

## 6. Worked example: an oxygen vacancy in an MgO model

The neutral vacancy holds two electrons in an orbital of symmetry $a_{1g}$. The spin-up electron is promoted to $t_{1u}(z)$, which is odd in $z$; the spin-down electron stays in $a_{1g}$. Different parity keeps the two orbitals apart along the path.

Six Mg neighbours at a rough distance of 2.10 Å carry LANL2DZ core potentials and basis functions. Further Gaussians sit at the vacancy. All other ions are point charges in a finite cube, whose Madelung constant is 1.7477 against 1.7476 for the infinite lattice. The functional is spin-polarized LDA with Slater exchange and VWN correlation.

| $\lambda$ | $\varepsilon_i$ (eV) | $\varepsilon_a$ (eV) | $g$ (eV) |
|---|---|---|---|
| 0 | −2.692 | 0.343 | 3.035 |
| 0.5 | −4.589 | −1.040 | 3.549 |
| 1 | −5.853 | −1.642 | 4.211 |

The gap at $\lambda=1$ depends on the integration grid by 0.01 to 0.02 eV, the total-energy difference by only about 0.0001 eV. The total energies give $E(1)-E(0)=3.562$ eV (0.1309 hartree). The midpoint error is

$$3.56197-3.54892=0.01305\ \text{eV},$$

or 0.4% of the delta-SCF energy. The ground-state gap is too small by 0.527 eV, forty times as much. The gap integrated over $\lambda$ gives 3.56197 eV, in agreement with the total energies.

**The single-point estimate fails.** At half promotion $E'''=-0.159$ eV, both from differences of gaps and from differences of total energies. The estimate is $-0.159/24=-0.0066$ eV, which in this basis has the wrong sign and half the size of the true error. The third derivative along the path shows why:

| $\lambda$ | 0.192 | 0.345 | 0.467 | 0.533 | 0.655 | 0.808 |
|---|---|---|---|---|---|---|
| $E'''$ (eV) | 6.14 | 1.79 | 0.19 | −0.48 | −1.49 | −2.29 |

It crosses zero close to $\lambda=\frac12$, but not symmetrically: in the outer columns of the table, the positive values at small $\lambda$ are larger in size than the negative values at large $\lambda$. Very close to the ends this order reverses, but there the kernel $K$ is small. The average is therefore positive, although the midpoint value is slightly negative. The kernel integral collects about $+0.041$ eV from positive and $-0.028$ eV from negative contributions. Their sum, 0.0131 eV, reproduces the midpoint error. The signs at the two ends of the table are those of the separated-orbital limit. Relaxation acts as well, so that limit is a plausible reading of the profile and not a proof of its cause.

**The small-fraction law holds.** Multiplying the error of a partial promotion by $24/s^3$ gives an average third derivative, which by section 3 is $E'''+s^2E^{(5)}/80+\dots$. A five-point difference gives $E^{(5)}=21.55$ eV, which its finite step makes about 4% too large. At $s=0.2$ this matters only in the fourth decimal:

$$-0.1587+\frac{0.04\times21.55}{80}=-0.1479\ \text{eV},$$

against a computed $-0.1480$ eV. At $s=1$ the same two terms give about $+0.1$ eV, whereas the full average is $0.313$ eV. The fifth-order term already exceeds the third-order one, and higher orders still matter.

**Frozen and relaxed orbitals.** With the half-promoted orbitals frozen, the LDA third derivative at $\frac12$ is $-0.558$ eV, and the integral formula of section 4 gives the same value. The single-point estimate is then $-0.023$ eV, but the actual frozen error is only 0.00005 eV: positive and negative contributions from different regions of space cancel almost completely. This cancellation depends on which orbitals are frozen: orbitals taken from either end of the path leave an error of several thousandths of an electronvolt. The 0.013 eV error in LDA therefore has no unique division into a frozen part and a relaxation part.

Frozen Hartree-Fock has no error beyond rounding. Relaxed Hartree-Fock has an error of 0.0008 eV, with a single-point estimate of $-0.0012$ eV. Both numbers are close to zero, and this sign mismatch belongs to the chosen basis: one added set of p functions at the vacancy, with exponent 0.025, gives an error of $-0.010$ eV and an estimate of $-0.012$ eV.

**Other functionals.** In the same geometry and basis, the midpoint error is $-0.039$ eV for PBE and $-0.027$ eV for PBE0, or about 1% of their delta-SCF energies of 3.42 and 3.55 eV. In this basis neither the sign nor the size of the LDA error carries over to these functionals. The values are not converged: the PBE error moves by about 0.0006 eV on another grid and to $-0.049$ eV with one added set of p functions of exponent 0.025, and the LDA error itself turns negative in a more diffuse basis (section 7).

## 7. What the excitation energy leaves out

**Spin.** One up electron in $t_{1u}$ and one down electron in $a_{1g}$ form a determinant that is half singlet and half triplet. For common orbitals its energy is $E_{\rm mix}=\frac12(E_S+E_T)$, so $E_S=2E_{\rm mix}-E_T$. Using separately relaxed states as an approximation,

$$E_S-E_0\approx2(3.562)-3.381=3.743\ \text{eV}.$$

The shift of 0.18 eV is fourteen times the midpoint error. Half promotion reproduces the mixed-spin energy and does not correct it.

**The real defect.** Oxygen vacancies in MgO absorb light at roughly 5 eV, so the model value of 3.56 eV is far too low, and the model is not a quantitative description of the centre. At half promotion the $a_{1g}$ orbital has 93% of its weight within one Mg–O distance of the vacancy, but $t_{1u}$ has only 2%. The excited electron sits mostly on and beyond the neighbouring ions, where the model is weakest. One assumption with a large effect is that the outer Mg ions are bare points. Spreading each charge over a Gaussian with a rough radius of 0.7 Å raises the delta-SCF energy by 1.62 eV. The bare charges probably attract the excited electron too strongly, though its weight was not recomputed after softening. Polarization of the twelve nearest oxide ions, treated as independent dipoles with a rough polarizability of 1.7 Å$^3$, lowers it by roughly 1.5 eV. These shifts are too large and too dependent on one another to be added as corrections. The model also lacks the oxygen valence bands and an extended conduction band.

The level $\varepsilon_a$ is positive at $\lambda=0$, above the vacuum level of the finite array. The empty orbital is then held in place by the finite basis, so $g(0)$ depends on the basis. Adding compact functions at the vacancy shifts the delta-SCF energy by 0.013 eV and leaves the midpoint error at 0.0125 eV. More diffuse functions matter more: one added set of p functions at the vacancy, with exponent 0.025 in atomic units, lowers the midpoint error to about 0.004 eV. The single-point estimate is then $-0.016$ eV, still of the wrong sign. Adding also an s function of exponent 0.025 and p functions of exponent 0.012 lowers the delta-SCF energy to 3.546 eV and turns the midpoint error to $-0.024$ eV, with a single-point estimate of $-0.032$ eV, now of the right sign. Neither the size nor the sign of the 0.013 eV is therefore a converged property of the vacancy model, and the sign mismatch with the single-point estimate in section 6 depends on the basis.

**Vibrations.** Moving the six Mg ions outward by 0.05 Å, with all other ions fixed, changes the half-promotion gap at an average rate of $-22.1$ eV/Å; a displacement of 0.01 Å gives $-22.5$ eV/Å. For a breathing mode of rough energy $\hbar\omega=0.05$ eV at 300 K, the rms displacement per ion is

$$\sigma=\sqrt{\frac{\hbar}{12M\omega}\coth\frac{\hbar\omega}{2k_BT}}=0.0196\ \text{Å},$$

where $M$ is the Mg mass and six ions share the mode. In a linear model the full width at half maximum is $2.355\times22.1\times0.0196\approx1.0$ eV. The slope belongs to an excited orbital that the model describes poorly, so this width is an indication of sensitivity, not a prediction. In the chosen basis the midpoint gap agrees with the model's own energy difference to 0.013 eV, but this says nothing about agreement with experiment.

## 8. Using the result

1. Fix the geometry, and identify $i$ and $a$ by symmetry or by overlap with reference orbitals, not by energy order alone.
2. Converge the state with half an electron in each, in one spin channel, and take $g(\frac12)$. This replaces two total-energy calculations by one.
3. Check at least one representative defect against delta-SCF with the same functional, basis and geometry. A small third derivative at $\frac12$ is not evidence of a small error.

If gaps at both ends are available, they give a rough error estimate. For constant $g''$, $g(0)-2g(\frac12)+g(1)=\frac14g''$, so the midpoint error $g''/24$ equals one sixth of this combination. Here

$$\frac{3.0349-2(3.5489)+4.2114}{6}=0.025\ \text{eV},$$

which has the right sign but is nearly twice the true error. Adding it to the midpoint gap gives 3.574 eV, too high by about 0.01 eV, so the correction gains little. When hundredths of an electronvolt matter, the two total energies should be computed. The remaining values are listed in the numerical output.

## Calculated quantities

```
Mg-O distance (rough input): 2.10 angstrom
Madelung constant, finite array: 1.74772; series: 1.74756
basis functions in a1g block, t1u block: 12, 9
a1g weight within Mg-O distance: 0.931
t1u weight within Mg-O distance: 0.024
lam=0.0: eps_a1g=-2.6922 eV, eps_t1u=0.3428 eV, gap=3.0349 eV
lam=0.5: eps_a1g=-4.5890 eV, eps_t1u=-1.0400 eV, gap=3.5489 eV
lam=1.0: eps_a1g=-5.8529 eV, eps_t1u=-1.6415 eV, gap=4.2114 eV
delta-SCF energy, LDA: 3.56197 eV = 0.130900 hartree
half-promotion gap, LDA: 3.54892 eV
midpoint error (delta-SCF minus gap): 0.01305 eV
ground-state gap error (delta-SCF minus gap): 0.52705 eV
dE/dlam at 1/2 from energies: 3.54891 eV
gap integrated over lam: 3.56197 eV
kernel integral of third derivative: 0.01309 eV
its positive part: 0.04089 eV; negative part: -0.02780 eV
third derivative at lam=0.192: 6.139 eV
third derivative at lam=0.345: 1.787 eV
third derivative at lam=0.467: 0.192 eV
third derivative at lam=0.533: -0.484 eV
third derivative at lam=0.655: -1.489 eV
third derivative at lam=0.808: -2.289 eV
second derivative at 1/2: 2.0856 eV
third derivative at 1/2, from gaps: -0.1587 eV
third derivative at 1/2, from energies: -0.1588 eV
kernel average of third derivative, full promotion: 0.3131 eV
same average for promoted fraction 0.2: -0.1480 eV
single-point estimate, third derivative /24: -0.00661 eV
that estimate divided by midpoint error: -0.507
fifth derivative at 1/2: 21.55 eV; term /1920: 0.01123 eV
frozen-orbital midpoint error, LDA: 0.00005 eV
frozen-orbital midpoint error, HF: 1.6e-14 eV (magnitude)
frozen third derivative, differences: -0.5585 eV
frozen third derivative, xc kernel: -0.5583 eV
exponent of E'' at a nodal plane: -0.1667
PBE: delta-SCF=3.4238 eV, half gap=3.4627 eV, error=-0.03897 eV
PBE0: delta-SCF=3.5503 eV, half gap=3.5773 eV, error=-0.02697 eV
HF: delta-SCF=3.0614 eV, half gap=3.0606 eV, error=0.00082 eV
HF relaxed third derivative at 1/2: -0.0279 eV; /24: -0.00116 eV
triplet energy, LDA: 3.3806 eV
spin-purified singlet energy, LDA: 3.7434 eV
singlet minus mixed-spin delta-SCF: 0.1814 eV
extra vacancy functions, shift of delta-SCF: 0.0126 eV
extra vacancy functions, midpoint error: 0.01251 eV
cation radius (rough input): 0.7 angstrom
softened outer cations, shift of delta-SCF: 1.6211 eV
oxide polarizability (rough input): 1.7 angstrom^3
oxide polarization, estimated shift: -1.5418 eV
gap change per outward Mg displacement: -22.096 eV/angstrom
phonon energy (rough input): 0.050 eV; temperature: 300 K
rms breathing displacement per Mg: 0.0196 angstrom
vibrational full width at half maximum: 1.019 eV
```
